**Capture by displaced oscillators: vibrational sum, broadening and activated limit**

The program computes the capture coefficient $C$ for linear coupling $WQ$ between two harmonic potentials, with relaxation energy $\lambda$, phonon energy $\hbar\omega$, $S=\lambda/\hbar\omega$, $u=\hbar\omega/kT$ and capture energy $p\hbar\omega$. It asserts that overlaps and coordinate elements from diagonalization agree with quadrature, and that explicit thermal sums reproduce the Bessel-function line weight. It also asserts the predicted ripple and bias of Gaussian broadening, the accuracy of the balanced kernel, and convergence in the oscillator basis. The high-temperature tests compare the activated law with a classical crossing average, check its leading quantum corrections, and include a final mode 5 % softer. For the model centre in GaAs, the output gives $C=8.5\times10^{-10}$ cm³/s at 300 K, against $6.6\times10^{-10}$ cm³/s from the activated law. At 77 K the activated law is too small by a factor of about 500, while at 900 K the two agree within 1 %. The last lines size the effects of carrier motion, mode softening at fixed displacement (which also lowers the final-state relaxation energy), capture energy, charge and resonance width at 300 K.

## Verification by program

```python
"""Nonradiative capture between two displaced harmonic oscillators.

Result under test: the broadened golden-rule sum for coupling W*Q equals the
thermal Huang-Rhys line strength with the coupling taken at the crossing, and
tends at high temperature to
  C = V (2 pi/hbar) W^2 Qc^2 exp(-Eb/kT) / sqrt(4 pi lam kT).
Symbols: S = lam/(hbar omega), lam = relaxation energy, u = hbar omega/kT,
p = capture energy/(hbar omega), Qc = crossing coordinate, Eb = barrier,
V = normalization volume, ratio = final/initial frequency.
Line densities are for (Q/DeltaQ)^2, per initial phonon energy.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import ive


def vibronic_table(S, ratio=1.0, basis=400, n_initial=100, n_final=130):
    """Diagonalize the final oscillator in the initial oscillator basis."""
    ladder = np.sqrt(np.arange(1, basis) / 2)
    y = np.diag(ladder, 1) + np.diag(ladder, -1)
    shift = np.sqrt(2 * S)
    hamiltonian = (np.diag(np.arange(basis) + 0.5)
                   + 0.5 * (ratio**2 - 1) * (y @ y)
                   - ratio**2 * shift * y
                   + 0.5 * ratio**2 * shift**2 * np.eye(basis))
    energy, vectors = np.linalg.eigh(hamiltonian)
    gaps = energy[None, :n_final] - (np.arange(n_initial) + 0.5)[:, None]
    overlap = vectors[:n_initial, :n_final]
    coordinate = (y @ vectors)[:n_initial, :n_final] / shift
    return gaps, overlap, coordinate


def broadened_density(p, width, table, u, balanced=True, levels=None):
    """Broadened line density; the balanced kernel minimizes over its tilt."""
    gaps, _, coordinate = table
    gaps, coordinate = gaps[:levels], coordinate[:levels]
    occupation = -np.expm1(-u) * np.exp(-u * np.arange(len(gaps)))
    strength = occupation[:, None] * coordinate**2
    distance = p - gaps

    def total(tilt):
        kernel = np.exp(tilt * distance - distance**2 / (2 * width**2))
        return np.sum(strength * kernel) / (width * np.sqrt(2 * np.pi))

    if not balanced:
        return total(0.0)
    best = minimize_scalar(lambda t: np.log(total(t)), bounds=(-6, 6),
                           method="bounded", options={"xatol": 1e-7})
    return total(best.x)


def line_weight(S, p, u):
    """Thermal Franck-Condon weight, continued smoothly to real p."""
    z = S / np.sinh(u / 2)
    return np.exp(-S * np.tanh(u / 4) + p * u / 2) * ive(p, z)


def closed_density(S, p, u):
    return ((S - p) / (2 * S))**2 * line_weight(S, p, u)


def classical_density(S, p, u, ratio=1.0):
    """Classical thermal average over every crossing of the two parabolas."""
    shift = np.sqrt(2 * S)
    crossings = np.roots([(1 - ratio**2) / 2, ratio**2 * shift,
                          p - ratio**2 * shift**2 / 2])
    result = 0.0
    for y in crossings:
        if abs(np.imag(y)) < 1e-12:
            y = np.real(y)
            slope = abs((1 - ratio**2) * y + ratio**2 * shift)
            result += ((y / shift)**2 * np.sqrt(u / (2 * np.pi))
                       * np.exp(-u * y**2 / 2) / slope)
    return result


def hermite_states(number, x):
    states = np.zeros((number, len(x)))
    states[0] = np.pi**-0.25 * np.exp(-x**2 / 2)
    states[1] = np.sqrt(2) * x * states[0]
    for n in range(1, number - 1):
        states[n + 1] = (np.sqrt(2 / (n + 1)) * x * states[n]
                         - np.sqrt(n / (n + 1)) * states[n - 1])
    return states


# Model inputs: rough typical values for a deep centre in GaAs
phonon = 0.025            # eV
delta_q = 2.0             # amu^(1/2) angstrom
capture_energy = 0.60     # eV
coupling = 0.02           # eV / (amu^(1/2) angstrom)
volume_nm3 = 1.0
mass_ratio = 0.067
permittivity = 12.9
soft_ratio = 0.95
energy_shift = 0.05       # eV

e, hbar = const.e, const.hbar
k_ev = const.k / e
hbar_ev = hbar / e
omega = phonon / hbar_ev
lam = 0.5 * omega**2 * delta_q**2 * const.atomic_mass * 1e-20 / e
S = lam / phonon
p = capture_energy / phonon
crossing = delta_q * (lam - capture_energy) / (2 * lam)
barrier = (capture_energy - lam)**2 / (4 * lam)
volume_cm3 = volume_nm3 * 1e-21
mass = mass_ratio * const.m_e


def reduced(T):
    return phonon / (k_ev * T)


def coefficient(density):
    return (volume_cm3 * 2 * np.pi / hbar_ev
            * (coupling * delta_q)**2 * density / phonon)


def activated(T):
    kt = k_ev * T
    return (volume_cm3 * 2 * np.pi / hbar_ev * (coupling * crossing)**2
            * np.exp(-barrier / kt) / np.sqrt(4 * np.pi * lam * kt))


def apparent_barrier(T):
    beta = 1 / (k_ev * T)
    step = 1e-4 * beta

    def log_rate(b):
        return np.log(closed_density(S, p, phonon * b) / np.sqrt(b))
    return -(log_rate(beta + step) - log_rate(beta - step)) / (2 * step)


# Overlaps and coordinate elements against quadrature on a grid
table = vibronic_table(S)
soft_table = vibronic_table(S, soft_ratio)
grid = np.arange(-30, 34, 0.04)
initial = hermite_states(100, grid)
shift = np.sqrt(2 * S)
for ratio, data in ((1.0, table), (soft_ratio, soft_table)):
    final = ratio**0.25 * hermite_states(130, np.sqrt(ratio) * (grid - shift))
    direct_overlap = initial @ final.T * 0.04
    direct_coordinate = (initial * grid / shift) @ final.T * 0.04
    assert np.max(abs(abs(direct_overlap) - abs(data[1]))) < 1e-9
    assert np.max(abs(abs(direct_coordinate) - abs(data[2]))) < 1e-9
    if ratio == 1.0:
        quanta = np.arange(130)[None, :] - np.arange(100)[:, None]
        predicted = (S - quanta) / (2 * S) * direct_overlap
        assert np.max(abs(direct_coordinate - predicted)) < 1e-9

# Thermal line weights against explicit sums
for T in (77, 300, 600):
    u = reduced(T)
    m = np.arange(100)
    occupation = -np.expm1(-u) * np.exp(-u * m)
    for quanta in (5, 12, 24):
        explicit = np.sum(occupation * table[1][m, m + quanta]**2)
        assert abs(explicit / line_weight(S, quanta, u) - 1) < 1e-8

# Broadening: balanced result on a line and midway between lines
for T in (77, 300, 600):
    for target in (p, p + 0.5):
        value = broadened_density(target, 0.6, table, reduced(T))
        assert abs(value / closed_density(S, target, reduced(T)) - 1) < 0.02
u300 = reduced(300)
ripple = 2 * np.exp(-2 * np.pi**2 * 0.3**2)
for target, sign in ((p, 1), (p + 0.5, -1)):
    value = broadened_density(target, 0.3, table, u300)
    relative = value / closed_density(S, target, u300)
    assert abs(relative - (1 + sign * ripple)) < 0.03

# Plain Gaussian bias on a steep line envelope
steep_S, steep_p, steep_u, steep_width = 4.0, 20.0, 4.0, 0.6
steep_table = vibronic_table(steep_S)
logs = [np.log(closed_density(steep_S, steep_p + d, steep_u))
        for d in (-0.1, 0.0, 0.1)]
slope = (logs[2] - logs[0]) / 0.2
curvature = -(logs[2] - 2 * logs[1] + logs[0]) / 0.01
spread = 1 + curvature * steep_width**2
predicted_bias = np.exp(slope**2 * steep_width**2 / (2 * spread)) / spread**0.5
steep_reference = closed_density(steep_S, steep_p, steep_u)
plain_bias = broadened_density(steep_p, steep_width, steep_table, steep_u,
                               balanced=False) / steep_reference
balanced_bias = broadened_density(steep_p, steep_width, steep_table,
                                  steep_u) / steep_reference
assert abs(plain_bias / predicted_bias - 1) < 0.01
assert abs(balanced_bias * spread**0.5 - 1) < 0.01

# Basis convergence
small = vibronic_table(S, basis=300)
main_density = broadened_density(p, 0.6, table, u300)
assert abs(broadened_density(p, 0.6, small, u300) / main_density - 1) < 1e-8

# Activated limit, its leading corrections and the classical crossing average
for T in (300, 900):
    classical = coefficient(classical_density(S, p, reduced(T)))
    assert abs(classical / activated(T) - 1) < 1e-10
u = 0.1
log_ratio = np.log(closed_density(S, p, u) / classical_density(S, p, u))
series = (u / (16 * S) + u**2 * (1 / 48 - p**2 / (16 * S**2) + 1 / (64 * S**2))
          + u**3 * (S**2 - p**2)**2 / (192 * S**3))
assert abs(log_ratio - series) < 5e-5
assert abs(apparent_barrier(900) - barrier) < 0.003
assert apparent_barrier(77) < barrier / 2
soft_900 = broadened_density(p, 0.6, soft_table, reduced(900))
soft_classical = classical_density(S, p, reduced(900), soft_ratio)
assert abs(soft_900 / soft_classical - 1) < 0.10

# Size of neglected effects at 300 K
kt = k_ev * 300


def maxwell_average(function):
    # t = s^2 removes the square-root endpoint
    return quad(lambda s: 4 / np.sqrt(np.pi) * s**2 * np.exp(-s**2)
                * function(s**2), 0, 6.5, epsabs=1e-12)[0]


reference_300 = closed_density(S, p, u300)
kinetic_factor = maxwell_average(
    lambda t: closed_density(S, p + t * kt / phonon, u300)) / reference_300
soft_factor = broadened_density(p, 0.6, soft_table, u300) / main_density
shift_factor = closed_density(S, p - energy_shift / phonon, u300) / reference_300
rydberg = const.value("Rydberg constant times hc in eV") \
    * mass_ratio / permittivity**2


def coulomb_factor(eta):
    return 2 * np.pi * eta / -np.expm1(-2 * np.pi * eta)


small_radius = mp.mpf("1e-6")
coulomb_direct = float((mp.coulombf(0, -0.5, small_radius) / small_radius)**2)
assert abs(coulomb_direct / coulomb_factor(0.5) - 1) < 1e-4
attraction_factor = maxwell_average(
    lambda t: coulomb_factor(np.sqrt(rydberg / (max(t, 1e-14) * kt))))


def states_per_spin(energy_ev):
    """Conduction states per eV and cm^3 for one spin."""
    return ((2 * mass / hbar**2)**1.5 * np.sqrt(energy_ev * e)
            / (4 * np.pi**2) * e * 1e-6)


band_density = 2 * (mass * const.k * 300 / (2 * np.pi * hbar**2))**1.5 * 1e-6
integral = quad(lambda s: 2 * s * kt * states_per_spin(s**2 * kt)
                * np.exp(-s**2), 0, 7)[0]
assert abs(2 * integral / band_density - 1) < 1e-6
resonance_width = (2 * np.pi * (coupling * crossing)**2 * volume_cm3
                   * states_per_spin(kt))
assert resonance_width < 0.1 * phonon


def thermal_speed(T):
    return np.sqrt(8 * const.k * T / (np.pi * mass)) * 100


speed_direct = maxwell_average(
    lambda t: np.sqrt(2 * t * const.k * 300 / mass) * 100)
assert abs(speed_direct / thermal_speed(300) - 1) < 1e-6

print(f"Phonon energy: {phonon*1000:.1f} meV")
print(f"Displacement: {delta_q:.2f} amu^1/2 angstrom")
print(f"Capture energy: {capture_energy:.3f} eV = {p:.1f} phonons")
print(f"Coupling W: {coupling:.3f} eV/(amu^1/2 angstrom)")
print(f"Normalization volume: {volume_nm3:.1f} nm^3")
print(f"GaAs mass ratio, permittivity: {mass_ratio:.3f}, {permittivity:.1f}")
print(f"Relaxation energy: {lam:.4f} eV")
print(f"Huang-Rhys factor S: {S:.3f}")
print(f"Crossing coordinate: {crossing:.4f} amu^1/2 angstrom")
print(f"Coupling at crossing: {abs(coupling*crossing)*1000:.2f} meV")
print(f"Classical barrier: {barrier*1000:.2f} meV")
print(f"kT at 300 K: {kt*1000:.2f} meV; u = {u300:.4f}")
print(f"Line weight F at 300 K: {line_weight(S, p, u300):.5e}")
print("T (K): C broadened, C closed, C activated (cm^3/s)")
for T in (77, 150, 300, 450, 600, 900):
    numeric = coefficient(broadened_density(p, 0.6, table, reduced(T)))
    closed = coefficient(closed_density(S, p, reduced(T)))
    print(f"  {T}: {numeric:.3e}, {closed:.3e}, {activated(T):.3e}")
print("T (K): apparent barrier (meV), cross-section (cm^2)")
for T in (77, 300, 600, 900):
    section = coefficient(closed_density(S, p, reduced(T))) / thermal_speed(T)
    print(f"  {T}: {apparent_barrier(T)*1000:.2f}, {section:.3e}")
print(f"Thermal speed at 300 K: {thermal_speed(300):.3e} cm/s")
print("Width (meV): balanced/closed on line, midway, at 300 K")
for width in (0.2, 0.4, 0.6, 0.8, 1.2):
    ratios = [broadened_density(t, width, table, u300)
              / closed_density(S, t, u300) for t in (p, p + 0.5)]
    print(f"  {width*phonon*1000:.0f}: {ratios[0]:.4f}, {ratios[1]:.4f}")
print("Initial levels kept: fraction of C at 300 K, 900 K")
full_900 = broadened_density(p, 0.6, table, reduced(900))
for levels in (4, 8, 16, 32, 64):
    part_300 = broadened_density(p, 0.6, table, u300, levels=levels)
    part_900 = broadened_density(p, 0.6, table, reduced(900), levels=levels)
    print(f"  {levels}: {part_300/main_density:.6f}, {part_900/full_900:.6f}")
print(f"Steep case S, p, u, width/phonon: {steep_S:.0f}, {steep_p:.0f}, "
      f"{steep_u:.0f}, {steep_width:.1f}")
print(f"Steep case plain/closed: {plain_bias:.4f}")
print(f"Steep case predicted plain/closed: {predicted_bias:.4f}")
print(f"Steep case balanced/closed: {balanced_bias:.4f}")
print(f"Kinetic-energy average factor, 300 K: {kinetic_factor:.3f}")
print(f"Final mode softer by {(1-soft_ratio)*100:.0f} %, factor: {soft_factor:.3f}")
print(f"Capture energy less {energy_shift:.2f} eV, factor: {shift_factor:.3f}")
print(f"Attraction factor for charge +e: {attraction_factor:.3f}")
print(f"Resonance width at kT: {resonance_width*1000:.4f} meV")
print(f"Resonance lifetime: {hbar_ev/resonance_width*1e12:.1f} ps")
print(f"Band density of states, 300 K: {band_density:.3e} cm^-3")
print("checks complete")
```

Output:

```
Phonon energy: 25.0 meV
Displacement: 2.00 amu^1/2 angstrom
Capture energy: 0.600 eV = 24.0 phonons
Coupling W: 0.020 eV/(amu^1/2 angstrom)
Normalization volume: 1.0 nm^3
GaAs mass ratio, permittivity: 0.067, 12.9
Relaxation energy: 0.2990 eV
Huang-Rhys factor S: 11.961
Crossing coordinate: -1.0065 amu^1/2 angstrom
Coupling at crossing: 20.13 meV
Classical barrier: 75.73 meV
kT at 300 K: 25.85 meV; u = 0.9670
Line weight F at 300 K: 5.48205e-03
T (K): C broadened, C closed, C activated (cm^3/s)
  77: 1.328e-10, 1.339e-10, 2.707e-13
  150: 2.619e-10, 2.639e-10, 5.011e-11
  300: 8.432e-10, 8.482e-10, 6.631e-10
  450: 1.512e-09, 1.519e-09, 1.437e-09
  600: 2.046e-09, 2.054e-09, 2.028e-09
  900: 2.682e-09, 2.690e-09, 2.699e-09
T (K): apparent barrier (meV), cross-section (cm^2)
  77: 6.64, 6.357e-18
  300: 55.02, 2.040e-17
  600: 71.44, 3.494e-17
  900: 74.86, 3.736e-17
Thermal speed at 300 K: 4.157e+07 cm/s
Width (meV): balanced/closed on line, midway, at 300 K
  5: 1.9947, 0.1744
  10: 1.0831, 0.9101
  15: 0.9941, 0.9907
  20: 0.9864, 0.9868
  30: 0.9700, 0.9710
Initial levels kept: fraction of C at 300 K, 900 K
  4: 0.806663, 0.426267
  8: 0.999462, 0.948242
  16: 0.999999, 0.995334
  32: 1.000000, 0.999987
  64: 1.000000, 1.000000
Steep case S, p, u, width/phonon: 4, 20, 4, 0.6
Steep case plain/closed: 1.4624
Steep case predicted plain/closed: 1.4657
Steep case balanced/closed: 0.9918
Kinetic-energy average factor, 300 K: 0.676
Final mode softer by 5 %, factor: 0.466
Capture energy less 0.05 eV, factor: 1.500
Attraction factor for charge +e: 3.471
Resonance width at kT: 0.0242 meV
Resonance lifetime: 27.2 ps
Band density of states, 300 K: 4.352e+17 cm^-3
checks complete
```
